Second-harmonic coefficients of a rotating-analyser signal from four intensity integrals

**Problem**

Light passes through a fixed linear polariser, reflects from a sample, passes through a uniformly rotating linear analyser and reaches a detector. The polariser azimuth P and the analyser azimuth A are measured from the plane of incidence, both in the same sense of rotation as seen looking along the local direction of the beam. The detected intensity has the form

I(A) = I₀[1 + α cos 2A + β sin 2A].

The terms in 2A are the second harmonic of the mechanical rotation, and α and β are their amplitudes divided by the mean intensity I₀. The detector does not record I(A) point by point. It delivers four integrals over contiguous windows of 45°:

S₁ over 0° to 45°, S₂ over 45° to 90°, S₃ over 90° to 135°, S₄ over 135° to 180°.

(a) Derive the form of I(A), and express α and β through P and the ellipsometric angles ψ and Δ, defined by rp/rs = tan ψ exp(iΔ).

(b) Find α and β from the four integrals. What would change if the detector took point samples at the window centres instead?

(c) Four numbers determine three unknowns. What does the spare number reveal, and how do other harmonics of the rotation affect the result?

(d) With P = 30°, one half turn gives 436405, 325049, 63595 and 174951 counts. Find α, β, ψ and Δ.

(e) Estimate the shot noise and the effect of small instrumental faults on the answers to (d).

The counts in (d) are calculated, without noise, for a smooth In₂O₃ film 100 nm thick with refractive index 2.0, on a substrate of index 3.9 + 0.02i. The wavelength is 633 nm and the angle of incidence is 70°.

**Solution**

**(a) The signal**

The field leaving the polariser has components cos P in the plane of incidence and sin P perpendicular to it, apart from a common factor. Reflection multiplies them by the complex amplitudes rp and rs. The analyser passes the projection on its own axis, so the transmitted field is

E = rp cos P cos A + rs sin P sin A.

Take out the factor rs cos P, and write t = tan ψ and q = tan P. Then

I ∝ |t exp(iΔ) cos A + q sin A|²
 = t² cos²A + q² sin²A + 2tq cos Δ sin A cos A.

The cross term contains cos Δ because it is twice the real part of tq exp(iΔ). Now use cos²A = (1 + cos 2A)/2, sin²A = (1 − cos 2A)/2 and 2 sin A cos A = sin 2A:

I ∝ ½[(t² + q²) + (t² − q²) cos 2A + 2tq cos Δ sin 2A].

Division by the mean gives

α = (t² − q²)/(t² + q²),
β = 2tq cos Δ/(t² + q²).

For 0 < P < 90° both t and q are positive, and these relations can be inverted. Since 1 + α = 2t²/(t² + q²) and 1 − α = 2q²/(t² + q²), their ratio is t²/q² and their product is [2tq/(t² + q²)]². Hence

tan ψ = tan P √[(1 + α)/(1 − α)],
cos Δ = β/√(1 − α²).

The signal contains Δ through its cosine alone, so Δ and −Δ cannot be told apart. Below, Δ is taken between 0° and 180°.

**(b) The four integrals**

At uniform speed, equal angles take equal times, so counts accumulated in time are proportional to integrals over A. An antiderivative of I is

F(A) = I₀[A + (α/2) sin 2A − (β/2) cos 2A].

At the window edges,

F(0) = I₀(−β/2),
F(π/4) = I₀(π/4 + α/2),
F(π/2) = I₀(π/2 + β/2),
F(3π/4) = I₀(3π/4 − α/2),
F(π) = I₀(π − β/2).

Successive differences are

S₁ = I₀(π/4 + α/2 + β/2),
S₂ = I₀(π/4 − α/2 + β/2),
S₃ = I₀(π/4 − α/2 − β/2),
S₄ = I₀(π/4 + α/2 − β/2).

Let T be the total. The α and β terms cancel in it, leaving

T = S₁ + S₂ + S₃ + S₄ = πI₀.

To isolate α, give each window the sign with which α enters it. To isolate β, do the same with the signs of β:

Dα = S₁ − S₂ − S₃ + S₄ = 2I₀α,
Dβ = S₁ + S₂ − S₃ − S₄ = 2I₀β.

Dividing by T removes the unknown intensity, since Dα/T = 2α/π and Dβ/T = 2β/π. Therefore

α = (π/2)(S₁ − S₂ − S₃ + S₄)/(S₁ + S₂ + S₃ + S₄),
β = (π/2)(S₁ + S₂ − S₃ − S₄)/(S₁ + S₂ + S₃ + S₄).

The factor π/2 has a simple origin. The signs in Dα are those of cos 2A in the four windows, so Dα adds up α|cos 2A|, whose mean is 2α/π. The factor π/2 undoes this averaging.

Two limits confirm the scale. If all four integrals are equal, α = β = 0: the analyser produces no modulation, and the reflected light, fully polarised in this model, must be circularly polarised. If the light is linearly polarised in the plane of incidence, I = I₀(1 + cos 2A). Then S₁ = S₄ = I₀(π/4 + ½) and S₂ = S₃ = I₀(π/4 − ½), so Dα/T = 2/π and the formula returns α = 1.

Point samples at 22.5°, 67.5°, 112.5° and 157.5° behave differently. There cos 2A and sin 2A have magnitude 1/√2, with the same signs as before. The signed sum for α is 4I₀α/√2 and the total is 4I₀, so the required factor is √2. If √2 were applied to integrals, the result would be

√2 × 2α/π = (2√2/π)α ≈ 0.900α,

and likewise for β. Both coefficients would be about 10% too small.

**(c) The spare number and other harmonics**

The expressions for the integrals imply S₁ + S₃ = S₂ + S₄. The check sum

R = S₁ − S₂ + S₃ − S₄

therefore vanishes for the assumed signal. Suppose that a weak term I₀(c₄ cos 4A + s₄ sin 4A) is also present. The integral of cos 4A over each window is zero, because sin 4A vanishes at every edge. The integrals of sin 4A are +½, −½, +½, −½. These cancel in T, Dα and Dβ, but give R = 2I₀s₄. A fourth harmonic thus leaves α and β unchanged. The check sum detects its sine part but not its cosine part.

A sixth harmonic, I₀(c₆ cos 6A + s₆ sin 6A), does cause an error. The four integrals are

for cos 6A: −1/6, +1/6, +1/6, −1/6;
for sin 6A: +1/6, +1/6, −1/6, −1/6.

Both sets have zero total. The first contributes −(2/3)I₀c₆ to Dα and nothing to Dβ. The second contributes +(2/3)I₀s₆ to Dβ and nothing to Dα. Multiplying by (π/2)/(πI₀) gives the shifts

δα = −c₆/3, δβ = +s₆/3.

Both sets also give R = 0, so the check sum does not warn of this error.

If the beam moves across the detector as the analyser rotates, the signal may be multiplied by a factor such as 1 + e cos A. This adds a term I₀e cos A, which repeats once per turn, and smaller terms containing the products eα and eβ. Take the first term alone. With h = 1/√2, its four integrals are I₀e times h, 1 − h, h − 1 and −h. They contribute nothing to T or Dα, but 2I₀e to Dβ, so β shifts by e. They also give R = (4h − 2)I₀e ≈ 0.83I₀e, so a nonzero check sum does not by itself identify a fourth harmonic. During the next half turn cos A changes sign while cos 2A and sin 2A do not. Adding each window to the one 180° later therefore removes this error, along with the smaller product terms.

**(d) The numerical case**

The sums are

T = 436405 + 325049 + 63595 + 174951 = 1000000,
Dα = 436405 − 325049 − 63595 + 174951 = 222712,
Dβ = 436405 + 325049 − 63595 − 174951 = 522908,
R = 436405 − 325049 + 63595 − 174951 = 0.

Hence

α = 1.570796 × 0.222712 = 0.34984,
β = 1.570796 × 0.522908 = 0.82138.

The inversion gives

tan ψ = 0.57735 × √(1.34984/0.65016) = 0.8319, so ψ = 39.76°,
cos Δ = 0.82138/√(1 − 0.34984²) = 0.8768, so Δ = 28.74°.

These values can be compared with the film from which the counts were calculated. Number air, film and substrate 0, 1 and 2, with indices n₀, n₁, n₂ and propagation angles θ₀, θ₁, θ₂ fixed by Snell's law. For the interface between media j and k, the Fresnel amplitudes are

rp,jk = (nₖ cos θⱼ − nⱼ cos θₖ)/(nₖ cos θⱼ + nⱼ cos θₖ),
rs,jk = (nⱼ cos θⱼ − nₖ cos θₖ)/(nⱼ cos θⱼ + nₖ cos θₖ).

With these signs rp = −rs at normal incidence. They correspond to p, s and the propagation direction having the same handedness for the incident and reflected beams, which matches the stated sense of P and A. Counting A in the opposite sense would reverse the sign of β and return 180° − Δ, here 151.26°. For fields varying as exp(−iωt), one round trip through a film of thickness d contributes X = exp(4πi n₁d cos θ₁/λ). For either polarisation, summing the successive reflected waves as a geometric series gives

r = r₀₁ + t₀₁t₁₀r₁₂X/(1 − r₁₀r₁₂X).

Here t₀₁ and t₁₀ are the transmission amplitudes into and out of the film. Since r₁₀ = −r₀₁ and t₀₁t₁₀ = 1 − r₀₁², putting both terms over one denominator gives

r = (r₀₁ + r₁₂X)/(1 + r₀₁r₁₂X).

For the stated film this yields rp = −0.37557 − 0.09329i and rs = −0.44977 + 0.11877i. The ratio of their magnitudes and the difference of their phases give ψ = 39.757° and Δ = 28.743°, in agreement with the values recovered from the counts. The agreement confirms the recovery from rounded counts. It says nothing about how well a real film matches the model.

If √2 were used in place of π/2, the same counts would give α = 0.315 and β = 0.740.

**(e) Noise and instrumental faults**

Shot noise. Let the four counts be independent Poisson variables, each with variance equal to its mean, and let N be the expected total. Write σⱼ = ±1 for the signs in Dα, and x = Dα/T = 2α/π. To first order in the fluctuations,

δα = (π/2) Σⱼ(σⱼ − x)δSⱼ/N.

Since σⱼ² = 1, the variance is

var α = (π²/4N²) Σⱼ(σⱼ − x)²Sⱼ
 = (π²/4N²)(N − 2x·xN + x²N)
 = (π²/4 − α²)/N.

The result for β has the same form, with β² in place of α². For N = 10⁶ the standard deviations are 0.0015 for α and 0.0013 for β. Simulated Poisson counts with the four means above give corresponding spreads of 0.05° in ψ and 0.17° in Δ.

The spread in Δ is about 3.5 times that in ψ. The inverse cosine accounts for only part of this ratio: for the same ψ and Δ = 90°, where it adds no magnification, the spread in Δ would still be about 0.10°. A small change in cos Δ produces δΔ = −δ(cos Δ)/sin Δ, in radians, and here 1/sin Δ is about 2.1. As Δ approaches 0° or 180° this factor diverges, and the linear estimate fails.

In the following estimates one fault is introduced at a time and everything else is held fixed. The sizes are illustrative. Write g = I/I₀, C = cos 2A and S = sin 2A.

Azimuth offset. If the first window opens at A = δ, set A = A′ + δ and expand the cosine and sine. The recovered coefficients are

α′ = α cos 2δ + β sin 2δ,
β′ = β cos 2δ − α sin 2δ.

For δ = 0.1° the shifts are +0.0029 in α and −0.0012 in β, or +0.09° in ψ and +0.04° in Δ.

Background. An unsubtracted constant bI₀ raises the mean by the factor 1 + b and leaves the modulation unchanged, so both coefficients are divided by 1 + b. For b = 0.01, ψ changes by −0.11° and Δ by +1.16°. The change in Δ is more than six times its shot noise for one half turn.

Detector polarisation sensitivity. The analyser turns the polarisation of the light reaching the detector. Let the response be 1 + sC. Then

g(1 + sC) = 1 + (α + s)C + βS + sαC² + sβSC.

Because C² = (1 + cos 4A)/2 and SC = (sin 4A)/2, the last two terms add sα/2 to the mean and otherwise produce fourth harmonics, which drop out. Therefore

α′ = (α + s)/(1 + αs/2), β′ = β/(1 + αs/2).

For s = 0.01, ψ changes by +0.30° and Δ by −0.22°. Uneven rotation can have the same effect. If the window edges remain at the correct angles but the time spent per unit angle varies as 1 + s cos 2A, the integrals are the same as here.

Saturation. Let the detector report g(1 − κg), so that the nonlinearity acts on the instantaneous intensity before integration. If it acts instead on the signal accumulated in each window, measured relative to the mean window, the formulas below do not apply; κ = 0.01 then gives −0.08° in ψ, +0.81° in Δ and R/T = −0.0024. The square is

g² = 1 + 2(αC + βS) + (αC + βS)²,
(αC + βS)² = (α² + β²)/2 + [(α² − β²)/2] cos 4A + αβ sin 4A.

Collecting the mean and the second harmonic shows that both coefficients are multiplied by

(1 − 2κ)/m, where m = 1 − κ[1 + (α² + β²)/2].

For κ = 0.01, ψ changes by −0.07° and Δ by +0.72°. The term −καβ sin 4A also appears in the check sum:

R/T = −2καβ/(πm) = −0.0019.

When the expected R is zero, its variance is the sum of the four count variances, N, so the noise in R/T is 1/√N = 0.0010. One half turn therefore shows this saturation at slightly under two standard deviations. Averaging 100 similar half turns with independent noise would reduce the noise tenfold and make the signal clear.

Other harmonics. The once-per-turn term I₀e cos A, taken alone with e = 0.005, changes Δ by −0.64° in a half-turn measurement and leaves ψ unchanged. With the whole factor 1 + e cos A, the product terms reduce the change in Δ to −0.54°, and ψ changes by less than 0.01°. Sixth-harmonic terms c₆ = s₆ = 0.003 change ψ by −0.03° and Δ by −0.09°.

**Relation to a real film**

In its usual crystal form In₂O₃ is cubic, so a dense, unstrained film can be treated as optically isotropic. An index near 2 is a rough value for visible light, while the actual index and absorption depend on preparation and carrier density. The substrate is a model absorber. Its intensity falls by a factor e in about 2.5 µm, so a substrate hundreds of micrometres thick returns no appreciable light from its back face.

The assumption of a smooth, transparent film is easily broken. Roughness is often modelled as a thin surface layer of lower index. In this model, a 2 nm layer of index 1.5 added to the unchanged film changes ψ by −0.59° and Δ by +1.54°. Much of this comes from the added material: if the film beneath is thinned to 99 nm, which keeps the amount of material roughly constant, the changes are +0.02° and −0.69°. In the original smooth film, absorption with an imaginary index of 0.01 changes ψ by −0.57° and Δ by −1.70°. An error of 0.1° in the angle of incidence gives +0.04° and −0.22°. These changes differ in kind from the faults in (e): they alter the true ψ and Δ, which the four integrals still recover correctly. The error arises later, if those angles are interpreted with the smooth-film model. For the sizes chosen here, absorption changes Δ more than any of the instrumental faults considered. For roughness, the comparison depends on how much of the film the rough layer replaces.

Numbers as computed

```
wavelength = 633 nm; In2O3 thickness = 100 nm
film index = 2.0; substrate index = 3.90+0.02j
incidence = 70 deg; polariser = 30 deg
substrate intensity absorption depth = 2519 nm
rp = -0.37557-0.09329j; rs = -0.44977+0.11877j
input psi = 39.7569 deg; Delta = 28.7429 deg
predicted alpha = 0.349835; beta = 0.821383
S1 = 436405 counts
S2 = 325049 counts
S3 = 63595 counts
S4 = 174951 counts
total = 1000000 counts
signed sum for alpha = 222712 counts
signed sum for beta = 522908 counts
check sum S1-S2+S3-S4 = 0 counts
recovered alpha = 0.349835; beta = 0.821382
recovered psi = 39.7569 deg; Delta = 28.7431 deg
sqrt(2) misuse: recovered/true = 0.900316
sqrt(2) misuse: alpha = 0.314962; beta = 0.739505
error inputs: offset = 0.1 deg; background/mean = 0.01
detector sensitivity s = 0.01; saturation kappa = 0.01
once-per-turn amplitude/mean = 0.005; sixth cos and sin/mean = 0.003
instrument shifts: d_alpha, d_beta, d_psi (deg), d_Delta (deg)
azimuth offset: +0.00287, -0.00123, +0.0921, +0.0361
background: -0.00346, -0.00813, -0.1110, +1.1550
detector polarisation: +0.00937, -0.00143, +0.3022, -0.2154
saturation: -0.00213, -0.00501, -0.0684, +0.7170
once-per-turn cosine: -0.00000, +0.00500, +0.0000, -0.6425
sixth harmonic: -0.00100, +0.00100, -0.0321, -0.0857
saturation check sum/total = -0.001855
shot noise of check sum/total = 0.001001
shot noise: alpha = 0.001531; beta = 0.001339
shot noise: psi = 0.0492 deg; Delta = 0.1731 deg
sample shifts: d_psi (deg), d_Delta (deg)
2 nm rough layer, index 1.5: -0.5935, +1.5361
film absorption k = 0.01: -0.5680, -1.7022
incidence error 0.1 deg: +0.0412, -0.2187
```
